\section*{Linearized Downfolding and the Overlap Matrix Left by Eliminated Orbitals, part 1}

(Sections cited here and not found follow in the second part.)

\section{First half: elimination, linearization and error}

A tight-binding or Wannier Hamiltonian can contain more orbitals than a given calculation needs. Suppose that its orthonormal basis is divided into a set $P$ that is kept and a set $Q$ that is to be eliminated. The full Hermitian matrix and its eigenvectors are written in blocks as
\begin{equation}
\mathcal H=\begin{pmatrix}A&B\\ B^\dagger&D\end{pmatrix},\qquad
\mathcal H\begin{pmatrix}c\\ q\end{pmatrix}=E\begin{pmatrix}c\\ q\end{pmatrix}.
\label{full}
\end{equation}
Here $c$ holds the amplitudes on $P$ and $q$ those on $Q$. For a crystal, all blocks depend on the wave vector $\mathbf k$, which is held fixed until part (f). The matrices are finite and all energies are real. The derivation holds in any energy unit; the example uses eV and nm.

The parts below ask for a small eigenproblem in $c$ alone, for the meaning of its normalization, and for the size of its error.

\subsection*{(a) Eliminate $Q$}

Find an equation for $c$ alone that is equivalent to \eqref{full}. State which eigenstates it can miss.

\textbf{Solution.} The two rows of \eqref{full} are
\begin{align}
Ac+Bq&=Ec,\label{row1}\\
B^\dagger c+Dq&=Eq.\label{row2}
\end{align}
The second row gives $(E-D)q=B^\dagger c$, where $E$ multiplies the unit matrix. If $E$ is not an eigenvalue of $D$, the matrix $E-D$ can be inverted:
\begin{equation}
q=G(E)B^\dagger c,\qquad G(E)=(E-D)^{-1}.
\label{q}
\end{equation}
Putting this into the first row gives
\begin{equation}
F(E)c=Ec,\qquad F(E)=A+B\,G(E)\,B^\dagger .
\label{F}
\end{equation}
The matrix $F(E)$ is the energy-dependent effective Hamiltonian; $E-F(E)$ is the Schur complement of the block $E-D$ in $E-\mathcal H$. Its second term describes an excursion from $P$ into $Q$ and back.

No approximation has been made. Conversely, if a nonzero $c$ solves \eqref{F} at an energy outside the spectrum of $D$, then $c$ together with $q$ from \eqref{q} satisfies both rows, so it is an eigenvector of $\mathcal H$.

What can be missed are states whose energy is an eigenvalue of $D$. Among them are all states with $c=0$: for these the rows become $Bq=0$ and $Dq=Eq$. Such a state lies wholly in $Q$ and has no coupling to $P$, so no equation for $c$ can contain it.

Equation \eqref{F} is not an ordinary eigenproblem, because the matrix depends on the eigenvalue being sought. Solutions $c$ at different energies belong to different matrices and need not be orthogonal. Only the complete vectors $(c,q)$ are.

\subsection*{(b) Recover the norm}

Express the norm of the complete state through $c$ and the derivative $F'(E)$. What fraction of the state lies in $Q$?

\textbf{Solution.} To differentiate $G$, start from $G(E)(E-D)=1$. The product rule gives $G'(E)(E-D)+G(E)=0$. Multiplication by $G(E)$ from the right yields
\begin{equation}
G'(E)=-G(E)^2,\qquad F'(E)=-B\,G(E)^2B^\dagger .
\label{derivative}
\end{equation}
For real $E$ the matrix $G(E)$ is Hermitian, so \eqref{q} gives
\begin{equation}
q^\dagger q=c^\dagger B\,G(E)^2B^\dagger c=-c^\dagger F'(E)c .
\end{equation}
The norm of the complete state is therefore
\begin{equation}
c^\dagger c+q^\dagger q=c^\dagger\,[\,1-F'(E)\,]\,c ,
\label{norm}
\end{equation}
and the fraction lying in $Q$ is
\begin{equation}
w_Q=\frac{q^\dagger q}{c^\dagger c+q^\dagger q}
=1-\frac{c^\dagger c}{c^\dagger[1-F'(E)]c}.
\label{share}
\end{equation}
The energy slope of the effective Hamiltonian thus records how much of the state has been removed from view. A steep slope means strong coupling to $Q$, or levels of $Q$ close to $E$, and hence a large eliminated part. If $B=0$, the slope vanishes and $w_Q=0$.

\subsection*{(c) Linearize about a reference energy}

Choose a real $E_0$ outside the spectrum of $D$ and replace $F(E)$ by its first-order Taylor polynomial. Find the resulting eigenproblem, show that its levels are real, and interpret its overlap matrix.

\textbf{Solution.} Write the eigenvalue of the approximate problem as $\lambda$ and its eigenvector as $u$. Then
\begin{equation}
\big[F(E_0)+(\lambda-E_0)F'(E_0)\big]u=\lambda u .
\end{equation}
Move the term $\lambda F'(E_0)u$ to the right:
\begin{equation}
\big[F(E_0)-E_0F'(E_0)\big]u=\lambda\big[1-F'(E_0)\big]u .
\end{equation}
With $G_0=G(E_0)$ and \eqref{derivative}, this is the generalized eigenproblem
\begin{equation}
\boxed{\;Ku=\lambda Su,\quad S=1+B\,G_0^2B^\dagger,\quad K=F(E_0)+E_0(S-1).\;}
\label{pencil}
\end{equation}
The pair $(K,S)$ will be called the pencil. Neither matrix depends on $\lambda$, so one diagonalization gives as many levels as there are orbitals in $P$.

For any nonzero $u$,
\begin{equation}
u^\dagger Su=u^\dagger u+\lVert G_0B^\dagger u\rVert^2\ge u^\dagger u>0 .
\label{positive}
\end{equation}
Hence $S$ is positive definite and has a Hermitian, invertible square root. Setting $v=S^{1/2}u$ and multiplying \eqref{pencil} by $S^{-1/2}$ gives
\begin{equation}
S^{-1/2}KS^{-1/2}\,v=\lambda v .
\label{lowdin}
\end{equation}
This is an ordinary Hermitian eigenproblem, so the $\lambda$ are real. It is also the form to use when a later program expects an orthonormal basis.

The overlap matrix does not mean that the kept orbitals overlap one another; they are orthonormal. Comparison with \eqref{norm} shows that $S=1-F'(E_0)$ measures the kept part plus the part in $Q$ that accompanies it. This accounting is exact for an eigenstate whose energy equals $E_0$. At another energy, the pencil uses the eliminated amplitude $G_0B^\dagger c$ in place of $G(E)B^\dagger c$. With $\delta=E-E_0$, the difference of the two inverses is
\begin{equation}
G(E)-G_0=G(E)\big[(E_0-D)-(E-D)\big]G_0=-\delta\,G(E)G_0 .
\label{resolvent}
\end{equation}
The eliminated amplitude, and with it the share read from $S$, is therefore wrong at first order in $\delta$.

\subsection*{(d) Find the pencil inside the full problem}

Show that \eqref{pencil} is the full problem restricted to a certain subspace. What bounds on the levels follow?

\textbf{Solution.} The pencil attaches to each $u$ the eliminated part $Tu$ with $T=G_0B^\dagger$. Consider the trial vectors
\begin{equation}
Wu,\qquad W=\begin{pmatrix}1\\ T\end{pmatrix}.
\end{equation}
Their overlap matrix is $W^\dagger W=1+T^\dagger T=1+BG_0^2B^\dagger=S$. Their Hamiltonian matrix is
\begin{equation}
W^\dagger\mathcal HW=A+BT+T^\dagger B^\dagger+T^\dagger DT .
\end{equation}
The second and third terms both equal $BG_0B^\dagger$. For the last term, $(E_0-D)G_0=1$ gives $DG_0=E_0G_0-1$, so
\begin{equation}
T^\dagger DT=BG_0(DG_0)B^\dagger=E_0BG_0^2B^\dagger-BG_0B^\dagger .
\end{equation}
Adding the terms leaves
\begin{equation}
W^\dagger\mathcal HW=A+BG_0B^\dagger+E_0BG_0^2B^\dagger=F(E_0)+E_0(S-1)=K .
\label{ritz}
\end{equation}
Linearization is thus a Rayleigh--Ritz calculation: the full Hamiltonian is diagonalized in the space spanned by the columns of $W$.

Let the full problem have $N$ levels, and number both sets from the top, $E_1\ge E_2\ge\dots$ and $\lambda_1\ge\lambda_2\ge\dots$. The Ritz vectors belonging to $\lambda_1,\dots,\lambda_j$ span a space of dimension $j$. The exact eigenvectors belonging to $E_j,\dots,E_N$ span one of dimension $N-j+1$. These dimensions add to $N+1$, so the two spaces share a nonzero vector $x$. In the first space the mean energy is at least $\lambda_j$, and in the second it is at most $E_j$:
\begin{equation}
\lambda_j\le\frac{x^\dagger\mathcal Hx}{x^\dagger x}\le E_j .
\label{bound}
\end{equation}
The same argument for $-\mathcal H$ shows that the $j$-th lowest $\lambda$ is not below the $j$-th lowest exact level. These bounds compare levels by rank. They do not say that a level of the pencil lies near the exact level of the same rank.

\subsection*{(e) Determine the error}

Compare the error of the pencil with that of the frozen Hamiltonian $F(E_0)$ used with unit overlap. What happens if $E_0$ is reset to the level just found?

\textbf{Solution.} Write \eqref{resolvent} as $G(E)=G_0-\delta G_0G(E)$; the factors commute because both are functions of $D$. Inserting this expression once into its own right-hand side gives
\begin{equation}
G(E)=G_0-\delta G_0^2+\delta^2G_0^2G(E).
\end{equation}
This identity has no neglected terms. Hence
\begin{equation}
F(E)=F(E_0)+\delta F'(E_0)+R,\qquad R=\delta^2B\,G_0^2G(E)B^\dagger .
\label{R}
\end{equation}
Since $F'(E_0)=-(S-1)$, the exact equation $[F(E)-E]c=0$ becomes
\begin{equation}
\big[F(E_0)-(E-E_0)(S-1)-E+R\big]c=(K-ES+R)c=0 .
\end{equation}
Multiply from the left by $u^\dagger$, where $Ku=\lambda Su$ and therefore $u^\dagger K=\lambda u^\dagger S$:
\begin{equation}
\lambda-E=-\frac{u^\dagger Rc}{u^\dagger Sc}\simeq-\frac{c^\dagger Rc}{c^\dagger Sc}.
\label{error}
\end{equation}
The last form replaces $u$ by $c$. For a level separated from the others, the two differ by a term of order $\delta^2$, because $R$ is of that order, so the replacement affects only higher orders. The error of the pencil is thus of order $\delta^2$. If $E$ lies above all coupled levels of $Q$, then $G(E)$ is positive on them and, to leading order, $\lambda$ lies below $E$.

For the frozen problem, $F(E_0)v=\omega v$. Equation \eqref{R} gives $F(E_0)=F(E)+\delta(S-1)-R$. Taking this between $v^\dagger$ and $c$ yields
\begin{equation}
\omega-E=\frac{v^\dagger[\delta(S-1)-R]c}{v^\dagger c}
\simeq\delta\,\frac{c^\dagger(S-1)c}{c^\dagger c}.
\label{frozen}
\end{equation}
Its error is of first order, and its coefficient is the ratio of the eliminated to the kept norm. A frozen Hamiltonian is therefore safest when this ratio is small or when $E_0$ is very near the wanted level.

Write the error of the pencil as $\lambda-E=-C\delta^2$. If $E_0$ is reset to $\lambda$, the new distance is $E-\lambda=C\delta^2$, and the next error is of order $\delta^4$. The resetting converges quadratically once $E_0$ is near enough and the same level is followed.

The expansion requires $|\delta|$ to be small compared with the distance from $E_0$ to the levels of $D$ that couple to the state. An uncoupled level of $D$ does no harm unless $E_0$ coincides with it, where $G_0$ does not exist.

\subsection*{(f) Find the effective mass}

A band has an extremum at $\mathbf k_0$, and $E_0$ is placed at its energy there. Which of the two approximations gives the correct mass?

\textbf{Solution.} Let $f(\omega,k)$ be the eigenvalue of $F(\omega,k)$ that belongs to this band, with $k$ measured along a line through $\mathbf k_0$. The band obeys $E(k)=f(E(k),k)$. For $c^\dagger c=1$, first-order perturbation theory and \eqref{derivative} give, at the extremum,
\begin{equation}
\frac{\partial f}{\partial\omega}=c^\dagger F'(E_0)c=1-s,\qquad s=c^\dagger Sc .
\end{equation}
One differentiation of the band equation gives $E'=f_\omega E'+f_k$, or $sE'=f_k$. Since $E'=0$, also $f_k=0$. In the second derivative every other term contains $E'$, which leaves
\begin{equation}
E''=f_\omega E''+f_{kk}\quad\Longrightarrow\quad E''=\frac{f_{kk}}{s}.
\label{mass}
\end{equation}
The frozen band is $f(E_0,k)$ and has curvature $f_{kk}$. Mass is inversely proportional to curvature, so the frozen mass is too small by the factor $s$.

For the pencil, write $\lambda(k)=E(k)-C(k)\delta(k)^2$ with $\delta(k)=E(k)-E_0$. Two differentiations, with $E'=0$ at the extremum, give
\begin{equation}
\lambda''=E''-2C\delta E''-C''\delta^2 .
\label{pencilmass}
\end{equation}
With $E_0$ at the extremum, $\delta=0$ there and $\lambda''=E''$: the pencil gives the exact mass of the full model. With $E_0$ elsewhere, the mass has an error of first order in $\delta$, even though the energy error is of second order.

\section{Second half: band edges of a lead-iodide model}

The kept and eliminated amplitudes are $c$ and $q$. The blocks of the full Hamiltonian are $A$ (kept), $D$ (eliminated) and $B$ (coupling). The results needed from the first half are
\begin{equation}
F(E)=A+B(E-D)^{-1}B^\dagger,\quad S=1+B(E_0-D)^{-2}B^\dagger,\quad K=F(E_0)+E_0(S-1).
\label{restate}
\end{equation}
The exact levels obey $F(E)c=Ec$, and the pencil gives $Ku=\lambda Su$. The frozen approximation uses $F(E_0)$ with unit overlap. With $\delta=E-E_0$, the pencil error is $-C\delta^2$, where $C$ is defined by this relation. When $E_0$ is the exact level, the eliminated share is $1-1/s$, where $s=c^\dagger Sc$ and $c^\dagger c=1$.

The model is a cubic lattice with constant $a=0.63$ nm. Lead sits at the corner and one iodine at the middle of each of the three edges, as in cubic CsPbI$_3$. The kept orbitals are Pb $6s$ and $6p$, eight with spin. The eliminated ones are I $5s$ and $5p$, twenty-four with spin. Cs orbitals are left out. The on-site energies in eV are
\begin{equation}
\varepsilon_s=-4,\quad \varepsilon_p=4.4,\quad \varepsilon_s^{\rm I}=-10,\quad \varepsilon_p^{\rm I}=0 .
\end{equation}
These round values, like the hoppings below, were chosen to give a band gap in the rough range of the real crystal. They are not fitted to a first-principles calculation.

Each iodine on axis $j$ has a lead neighbour on either side. With $\theta_j=k_ja/2$, an even coupling sums to $V(e^{i\theta_j}+e^{-i\theta_j})=2V\cos\theta_j$. An odd one changes sign between the two sides and sums to $2iV\sin\theta_j$. The elements of $B$ are
\begin{equation}
\begin{aligned}
s\text{--}s&:\ 2V_{ss}\cos\theta_j, & s\text{--}p_j&:\ 2iV_{sp}\sin\theta_j,\\
p_j\text{--}s&:\ -2iV_{ps}\sin\theta_j, & p_j\text{--}p_j&:\ 2V_\sigma\cos\theta_j,
\end{aligned}
\label{couplings}
\end{equation}
with the lead orbital named first. Lead and iodine $p$ orbitals that are parallel to each other and perpendicular to the bond couple by $2V_\pi\cos\theta_j$. The values in eV are $V_{ss}=-0.5$, $V_{sp}=V_{ps}=1$, $V_\sigma=2$ and $V_\pi=-0.4$.

Spin--orbit coupling on lead is $(\Delta/3)\,\mathbf L\cdot\boldsymbol\sigma$ with $\Delta=1.5$ eV. Since $\mathbf L\cdot\boldsymbol\sigma=j(j+1)-l(l+1)-\tfrac34$, it equals $1$ for $j=\tfrac32$ and $-2$ for $j=\tfrac12$. The shifts are $+0.5$ and $-1.0$ eV.

Linearizing the energy-dependent effective Hamiltonian gives a pencil whose energy error is of second order, and whose mass is exact when the reference energy is at the band extremum. The lead-iodide model is now set up; its band edges and masses, and the limits of the description, remain to be found.
